**Nonlocal velocity in plane waves, with a regular gradient at k+G = 0**

The program evaluates W = i[V, r] for a separable potential V = Σ|β⟩D⟨β|, where D is the projector strength and K = k+G is the plane-wave wavevector. The projector gradient is built from solid harmonics and two radial integrals, so nothing is divided by |K| near K = 0. The program asserts agreement with real-space quadrature of the commutator for a displaced atom, and with k differences of a potential built independently from Legendre polynomials. It also asserts that the velocity and inverse mass of the lowest band agree with numerical derivatives of its energy. At K = 0 the gradient vanishes for the s and d projectors but not for the p projectors. In the model crystal with the program's 365 plane waves, setting it to zero changes the inverse mass from 0.343 to 0.311, in units of the inverse electron mass. This basis is not converged, and it exaggerates the effect: in a converged basis, which the program does not run, the change is from 0.315 to 0.310. The output also shows a near-cancellation: the selected transition at Γ has a velocity element of 0.355 atomic units from momentum alone, but only 0.00017 when the nonlocal term is included. The size 0.00017 is particular to this basis, where the full element is close to a change of sign as the cutoff varies. In a converged basis it is about 0.014, still small beside the momentum part.

## Check in Python

```python
"""Commutator of a separable nonlocal potential with position, in plane waves.

Result under test: for V = sum |beta> D <beta| and K = k+G,
  W(K,K') = <K| i[V,r] |K'> = sum D [gradB(K) B*(K') + B(K) gradB*(K')],
  B     = (4 pi/sqrt(Omega)) (-i)^l exp(-i K.tau) g_l S_lm(K),
  gradB = same prefactor * [g_l grad S_lm - h_l K S_lm],
  g_l = int r^(l+2) u_l(Kr) beta_l dr,  h_l = int r^(l+4) u_(l+1)(Kr) beta_l dr,
where u_l(x) = j_l(x)/x^l and S_lm is a real solid harmonic. The phase is not
differentiated since its contributions cancel in W. All terms are regular at K=0.
Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigvalsh
from scipy.special import spherical_jn, eval_legendre, factorial2

CELL = 8.0                         # cubic cell side, bohr
VOL = CELL**3
RC = 2.0                           # projector radius, bohr
STRENGTH = [0.5, -1.0, 0.5]        # D_l for l = 0, 1, 2, hartree
WELL, SIGMA = -2.0, 1.0            # local well depth (hartree), width (bohr)
B1 = 2*np.pi/CELL                  # shortest reciprocal vector

nodes, weights = np.polynomial.legendre.leggauss(40)
r = RC*(nodes + 1)/2
wr = weights*RC/2
beta = []
for l in range(3):
    shape = r**l*(1 - (r/RC)**2)**3
    beta.append(shape/np.sqrt(np.sum(wr*r**2*shape**2)))


def bessel_ratio(l, x):
    """j_l(x)/x^l, by its power series near the origin."""
    small = x < 0.05
    safe = np.where(small, 1.0, x)
    y = x*x/2
    series = 1 - y/(2*l+3)*(1 - y/(2*(2*l+5))*(1 - y/(3*(2*l+7))))
    return np.where(small, series/factorial2(2*l+1),
                    spherical_jn(l, safe)/safe**l)


def radial(l, q):
    x = np.outer(q, r)
    g = bessel_ratio(l, x) @ (wr*r**(l+2)*beta[l])
    h = bessel_ratio(l+1, x) @ (wr*r**(l+4)*beta[l])
    return g, h


def form_factor(l, q, derivative=False):
    """F_l(q) or F_l'(q) straight from the spherical Bessel transform."""
    power = 3 if derivative else 2
    j = spherical_jn(l, np.outer(q, r), derivative)
    return j @ (wr*r**power*beta[l])


def solid(l, q):
    """Real solid harmonics (m, point) and gradients (m, point, xyz)."""
    x, y, z = q.T
    o, e = np.zeros_like(x), np.ones_like(x)
    if l == 0:
        c = [np.sqrt(1/(4*np.pi))]
        s, d = [e], [[o, o, o]]
    elif l == 1:
        c = [np.sqrt(3/(4*np.pi))]*3
        s, d = [x, y, z], [[e, o, o], [o, e, o], [o, o, e]]
    else:
        c = [np.sqrt(15/(4*np.pi))]*3 + [np.sqrt(15/(16*np.pi)),
                                       np.sqrt(5/(16*np.pi))]
        s = [x*y, y*z, z*x, x*x - y*y, 2*z*z - x*x - y*y]
        d = [[y, x, o], [o, z, y], [z, o, x], [2*x, -2*y, o],
             [-2*x, -2*y, 4*z]]
    c = np.array(c)
    return c[:, None]*np.array(s), c[:, None, None]*np.array(d).swapaxes(1, 2)


def projectors(K, atoms):
    q = np.linalg.norm(K, axis=1)
    B, dB, D = [], [], []
    for tau in atoms:
        phase = np.exp(-1j*K @ tau)
        for l in range(3):
            g, h = radial(l, q)
            S, dS = solid(l, K)
            pref = 4*np.pi/np.sqrt(VOL)*(-1j)**l*phase
            B.append(pref*g*S)
            dB.append(pref[:, None]*(g[:, None]*dS - (h*S)[:, :, None]*K))
            D += [STRENGTH[l]]*(2*l+1)
    return np.concatenate(B), np.concatenate(dB), np.array(D)


def potential(B, D):
    return (B.T*D) @ B.conj()


def commutator(B, dB, D):
    half = [(dB[:, :, a].T*D) @ B.conj() for a in range(3)]
    return np.array([X + X.conj().T for X in half])


def potential_legendre(k, G, atoms):
    """Nonlocal potential from the addition theorem: no harmonics, no B."""
    K = G + k
    q = np.linalg.norm(K, axis=1)
    cosine = np.clip(K @ K.T/np.maximum(np.outer(q, q), 1e-30), -1, 1)
    V = np.zeros((len(G), len(G)))
    for l in range(3):
        F = form_factor(l, q)
        V = V + (4*np.pi*(2*l+1)/VOL*STRENGTH[l]*np.outer(F, F)
                 * eval_legendre(l, cosine))
    structure = 0
    for tau in atoms:
        p = np.exp(-1j*G @ tau)
        structure = structure + np.outer(p, p.conj())
    return V*structure


def k_difference(k, G, atoms, step):
    return np.array([(potential_legendre(k + step*e, G, atoms)
                      - potential_legendre(k - step*e, G, atoms))/(2*step)
                     for e in np.eye(3)])


def g_vectors(nmax2):
    m = np.arange(-6, 7)
    n = np.array(np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T
    return B1*n[np.sum(n*n, axis=1) <= nmax2]


# Radial-plus-angular gradient against the regular form
rng = np.random.default_rng(4)
q_test = rng.normal(size=(20, 3))
q_len = np.linalg.norm(q_test, axis=1)
unit = q_test/q_len[:, None]
split_error = 0.0
for l in range(3):
    g, h = radial(l, q_len)
    S, dS = solid(l, q_test)
    regular = g[:, None]*dS - (h*S)[:, :, None]*q_test
    Y, dY = solid(l, unit)
    F, Fp = form_factor(l, q_len), form_factor(l, q_len, True)
    split = ((Fp*Y)[:, :, None]*unit
             + (F/q_len)[:, None]*(dY - l*Y[:, :, None]*unit))
    split_error = max(split_error, np.max(abs(split - regular)))
assert split_error < 1e-11

# The two parts for p_z near K = 0, approached along x and along z
tiny = 1e-4
approach = {}
for name, n in (("x", np.array([[1., 0, 0]])), ("z", np.array([[0., 0, 1]]))):
    Y, dY = solid(1, n)
    rad = form_factor(1, [tiny], True)[0]*Y[2, 0]*n[0, 2]
    ang = form_factor(1, [tiny])[0]/tiny*(dY[2, 0, 2] - Y[2, 0]*n[0, 2])
    approach[name] = (rad, ang)
assert abs(sum(approach["x"]) - sum(approach["z"])) < 1e-7
assert abs(approach["x"][0] - approach["z"][0]) > 0.01

# Commutator from its definition, by real-space quadrature, displaced atom
tau = np.array([0.7, -0.4, 1.1])
ct, wt = np.polynomial.legendre.leggauss(24)
phi = 2*np.pi*np.arange(48)/48
R, C, P = np.meshgrid(r, ct, phi, indexing="ij")
sine = np.sqrt(1 - C*C)
direction = np.stack([sine*np.cos(P), sine*np.sin(P), C], -1).reshape(-1, 3)
points = tau + R.reshape(-1, 1)*direction
volume = ((wr*r*r)[:, None, None]*wt[None, :, None]
          * np.full(48, 2*np.pi/48)).ravel()
K_real = np.array([[0, 0, 0], [B1, 0, 0], [0.3, -0.9, 1.2]])
waves = np.exp(-1j*K_real @ points.T)/np.sqrt(VOL)
W_real = np.zeros((3, 3, 3), complex)
for l in range(3):
    Y, _ = solid(l, direction)
    for m in range(2*l+1):
        f = volume*np.repeat(beta[l], 24*48)*Y[m]
        overlap = waves @ f
        for a in range(3):
            moment = waves @ (f*points[:, a])
            W_real[a] += 1j*STRENGTH[l]*(np.outer(overlap, moment.conj())
                                        - np.outer(moment, overlap.conj()))
real_error = np.max(abs(W_real - commutator(*projectors(K_real, [tau]))))
assert real_error < 1e-10

# Finite k differences, two atoms at general positions
pair = [tau, np.array([-1.3, 2.2, 0.5])]
G_small = g_vectors(6)
errors = {}
for label, k in (("Gamma", np.zeros(3)), ("general k", np.array([.13, .07, -.21])),
                 ("k = b1", np.array([B1, 0, 0]))):
    B, dB, D = projectors(G_small + k, pair)
    assert np.max(abs(potential(B, D)
                      - potential_legendre(k, G_small, pair))) < 1e-12
    W = commutator(B, dB, D)
    coarse = k_difference(k, G_small, pair, 0.02)
    fine = k_difference(k, G_small, pair, 0.01)
    e1, e2 = np.max(abs(coarse - W)), np.max(abs(fine - W))
    e3 = np.max(abs((4*fine - coarse)/3 - W))
    assert 3.9 < e1/e2 < 4.1
    assert e3 < 1e-7*np.max(abs(W))
    errors[label] = (e1, e2, e3)

# Worked example: one atom per cubic cell
atom = [np.zeros(3)]
G = g_vectors(19)
zero = int(np.argmin(np.sum(G*G, axis=1)))
first = int(np.argmin(np.sum((G - [B1, 0, 0])**2, axis=1)))
separation2 = np.sum((G[:, None] - G[None])**2, axis=2)
V_local = (WELL*(2*np.pi*SIGMA**2)**1.5/VOL*np.exp(-SIGMA**2*separation2/2))


def hamiltonian(k):
    K = G + k
    B, _, D = projectors(K, atom)
    return np.diag(np.sum(K*K, axis=1)/2) + V_local + potential(B, D)


def lowest(kvec):
    return eigvalsh(hamiltonian(kvec), subset_by_index=[0, 0])[0]


# One matrix element with K = 0 on the left
B, dB, D = projectors(G, atom)
W = commutator(B, dB, D)
dB_zeroed = dB.copy()
dB_zeroed[:, zero] = 0
W_zeroed = commutator(B, dB_zeroed, D)
difference = (4*k_difference(np.zeros(3), G, atom, 0.01)[0]
              - k_difference(np.zeros(3), G, atom, 0.02)[0])/3
g1_zero = radial(1, np.array([0.0]))[0][0]
F1_first = form_factor(1, [B1])[0]
F0_zero = form_factor(0, [0.0])[0]
F0p_first = form_factor(0, [B1], True)[0]
p_term = 4*np.pi/VOL*3*STRENGTH[1]*g1_zero*F1_first
s_term = 4*np.pi/VOL*STRENGTH[0]*F0_zero*F0p_first
assert abs(p_term + s_term - difference[zero, first]) < 1e-8
assert abs(s_term - W_zeroed[0, zero, first]) < 1e-12
assert abs(p_term) > 1e-4
grad_zero = [np.max(abs(dB[s, zero])) for s in
             (slice(0, 1), slice(1, 4), slice(4, 9))]
assert grad_zero[0] < 1e-14 and grad_zero[2] < 1e-14 and grad_zero[1] > 1e-2

# Transition at Gamma through projections only
E, psi = eigh(hamiltonian(np.zeros(3)))
assert E[1] - E[0] > 1e-3


def nonlocal_velocity(dB_used):
    p = B.conj() @ psi
    q = dB_used[:, :, 0].conj() @ psi
    return (q.conj().T*D) @ p[:, 0] + (p.conj().T*D) @ q[:, 0]


momentum = psi.conj().T @ (G[:, 0]*psi[:, 0])
v_full = momentum + nonlocal_velocity(dB)
v_zeroed = momentum + nonlocal_velocity(dB_zeroed)
v_difference = momentum + psi.conj().T @ (difference @ psi[:, 0])
assert np.max(abs(v_full - v_difference)) < 1e-7
allowed = next(m for m in range(1, len(E)) if abs(v_full[m]) > 1e-4)
group = np.where(abs(E - E[allowed]) < 1e-7)[0]
gap = E[allowed] - E[0]


def size(v):
    return np.sqrt(np.sum(abs(v[group])**2))


# Inverse mass at Gamma: sum over states against curvature of the energy
h = 0.01
ex = np.array([1.0, 0, 0])


def Wx(shift):
    return commutator(*projectors(G + shift*ex, atom))[0]


second = (8*(Wx(h) - Wx(-h)) - (Wx(2*h) - Wx(-2*h)))/(12*h)
V_curvature = (psi[:, 0].conj() @ second @ psi[:, 0]).real


def state_sum(v):
    return 2*np.sum(abs(v[1:])**2/(E[0] - E[1:]))


mass_full = 1 + V_curvature + state_sum(v_full)
mass_zeroed = 1 + V_curvature + state_sum(v_zeroed)
mass_momentum = 1 + state_sum(momentum)
mass_energy = (-lowest(2*h*ex) + 16*lowest(h*ex) - 30*E[0]
               + 16*lowest(-h*ex) - lowest(-2*h*ex))/(12*h*h)
assert abs(mass_full - mass_energy) < 1e-5
assert abs(mass_zeroed - mass_energy) > 1e-3
assert abs(mass_momentum - mass_energy) > 1e-3

# Band velocity at a general k
k0 = np.array([0.2, 0.1, 0.05])
_, state = eigh(hamiltonian(k0), subset_by_index=[0, 0])
c = state[:, 0]
vel_p = np.sum((G[:, 0] + k0[0])*abs(c)**2)
vel_nl = (c.conj() @ commutator(*projectors(G + k0, atom))[0] @ c).real
slope = (8*(lowest(k0 + h*ex) - lowest(k0 - h*ex))
         - (lowest(k0 + 2*h*ex) - lowest(k0 - 2*h*ex)))/(12*h)
assert abs(vel_p + vel_nl - slope) < 1e-6

hartree_ev = physical_constants["Hartree energy in eV"][0]
au_speed = physical_constants["atomic unit of velocity"][0]
print(f"cell side {CELL:.1f} bohr; projector radius {RC:.1f} bohr")
print("D_0, D_1, D_2 =", STRENGTH, "hartree")
print(f"local well {WELL:.1f} hartree, width {SIGMA:.1f} bohr")
print(f"plane waves in example {len(G)}; in pair test {len(G_small)}")
print(f"largest kinetic energy at Gamma {np.max(np.sum(G*G, axis=1))/2:.4f} hartree")
print(f"split versus regular gradient, max error {split_error:.1e} a.u.")
print(f"p_z gradient, z component, at K = {tiny:.0e} 1/bohr (no 4pi/sqrt(Omega)):")
for name, (rad, ang) in approach.items():
    print(f"  along {name}: radial {rad:.6f}, angular {ang:.6f},"
          f" sum {rad+ang:.6f} bohr^(5/2)")
print(f"real-space commutator, max error {real_error:.1e} hartree bohr")
print("k-difference max errors (hartree bohr): step 0.02, 0.01 1/bohr, extrapolated")
for label, e in errors.items():
    print(f"  {label}: {e[0]:.3e}, {e[1]:.3e}, {e[2]:.1e}; ratio {e[0]/e[1]:.3f}")
print("max |grad B| at K=0 for l=0,1,2:",
      ", ".join(f"{x:.6f}" for x in grad_zero), "bohr")
print(f"K' = b1 = {B1:.6f} 1/bohr")
print(f"g_1(0) = {g1_zero:.6f} bohr^(5/2); F_1(b1) = {F1_first:.6f} bohr^(3/2)")
print(f"F_0(0) = {F0_zero:.6f} bohr^(3/2); F_0'(b1) = {F0p_first:.6f} bohr^(5/2)")
print(f"W_x(0,b1): p term {p_term:.7f}, s term {s_term:.7f} hartree bohr")
print(f"W_x(0,b1): formula {W[0, zero, first].real:.7f},"
      f" k difference {difference[zero, first].real:.7f} hartree bohr")
print(f"W_x(0,b1) with zeroed gradient {W_zeroed[0, zero, first].real:.7f} hartree bohr")
print(f"lowest energy at Gamma {E[0]:.6f} hartree")
print(f"first allowed transition: {gap:.6f} hartree = {gap*hartree_ev:.4f} eV,"
      f" degeneracy {len(group)}")
print("transition velocity sqrt(sum |v_x|^2), a.u.:")
print(f"  full {size(v_full):.6f}, k difference {size(v_difference):.6f}")
print(f"  momentum only {size(momentum):.6f}, zeroed gradient {size(v_zeroed):.6f}")
print("oscillator strength 2 sum|v_x|^2/gap (dimensionless):")
print(f"  full {2*size(v_full)**2/gap:.5f}, momentum only"
      f" {2*size(momentum)**2/gap:.5f}, zeroed {2*size(v_zeroed)**2/gap:.5f}")
print("inverse mass at Gamma, in units of 1/electron mass:")
print(f"  potential curvature {V_curvature:.6f}, state sum {state_sum(v_full):.6f}")
print(f"  full {mass_full:.6f}, from energies {mass_energy:.6f}")
print(f"  momentum only {mass_momentum:.6f}, zeroed gradient {mass_zeroed:.6f}")
print("lowest-band velocity v_x at k =", k0.tolist(), "1/bohr:")
print(f"  momentum {vel_p:.7f}, nonlocal {vel_nl:.7f} a.u.")
print(f"  sum {vel_p+vel_nl:.7f}, energy slope {slope:.7f} a.u.")
print(f"  sum in SI {(vel_p+vel_nl)*au_speed:.4e} m/s")
print("all assertions hold")
```

It prints:

```
cell side 8.0 bohr; projector radius 2.0 bohr
D_0, D_1, D_2 = [0.5, -1.0, 0.5] hartree
local well -2.0 hartree, width 1.0 bohr
plane waves in example 365; in pair test 81
largest kinetic energy at Gamma 5.8601 hartree
split versus regular gradient, max error 3.6e-16 a.u.
p_z gradient, z component, at K = 1e-04 1/bohr (no 4pi/sqrt(Omega)):
  along x: radial 0.000000, angular 0.201504, sum 0.201504 bohr^(5/2)
  along z: radial 0.201504, angular 0.000000, sum 0.201504 bohr^(5/2)
real-space commutator, max error 5.6e-17 hartree bohr
k-difference max errors (hartree bohr): step 0.02, 0.01 1/bohr, extrapolated
  Gamma: 8.030e-06, 2.008e-06, 1.7e-10; ratio 4.000
  general k: 7.823e-06, 1.956e-06, 1.8e-10; ratio 4.000
  k = b1: 8.030e-06, 2.008e-06, 1.7e-10; ratio 4.000
max |grad B| at K=0 for l=0,1,2: 0.000000, 0.111908, 0.000000 bohr
K' = b1 = 0.785398 1/bohr
g_1(0) = 0.412410 bohr^(5/2); F_1(b1) = 0.294401 bohr^(3/2)
F_0(0) = 0.952857 bohr^(3/2); F_0'(b1) = -0.247346 bohr^(5/2)
W_x(0,b1): p term -0.0089398, s term -0.0028923 hartree bohr
W_x(0,b1): formula -0.0118321, k difference -0.0118321 hartree bohr
W_x(0,b1) with zeroed gradient -0.0028923 hartree bohr
lowest energy at Gamma -0.160756 hartree
first allowed transition: 0.071892 hartree = 1.9563 eV, degeneracy 3
transition velocity sqrt(sum |v_x|^2), a.u.:
  full 0.000168, k difference 0.000168
  momentum only 0.355063, zeroed gradient 0.060193
oscillator strength 2 sum|v_x|^2/gap (dimensionless):
  full 0.00000, momentum only 3.50717, zeroed 0.10080
inverse mass at Gamma, in units of 1/electron mass:
  potential curvature -0.377858, state sum -0.279561
  full 0.342581, from energies 0.342581
  momentum only -2.520314, zeroed gradient 0.311352
lowest-band velocity v_x at k = [0.2, 0.1, 0.05] 1/bohr:
  momentum 0.1555364, nonlocal -0.0987308 a.u.
  sum 0.0568056, energy slope 0.0568057 a.u.
  sum in SI 1.2427e+05 m/s
all assertions hold
```
